# Why Dirac electrons are most diamagnetic with the Fermi level in the gap: a numerical check

```python
"""Diamagnetism of gapped Dirac electrons (bismuth-like k.p model).

Result under test, for Fermi level mu inside the gap 2*Delta at T = 0:
    chi = -chi0 * asinh(Lambda/Delta)  ~  -chi0 * ln(2 Lambda/Delta)
    chi0 = mu0 e^2 vx vy / (6 pi^2 hbar vz),  field along z (SI, volume)
Carriers (|mu| > Delta) reduce the logarithm by arcosh(|mu|/Delta).
Lambda = hbar vz K is the cutoff energy on kz; energies are from midgap.
Reduced units in the tests: Delta = 1, hbar v = 1, and
b = 2 e hbar vx vy B / Delta^2, so that E^2 = 1 + kz^2 + b j.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import k0e, k1e

e, hbar, mu0, m0 = sc.e, sc.hbar, sc.mu_0, sc.m_e
meV = 1e-3 * e

# Pauli and Dirac matrices
s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
alpha = [np.kron(sx, s) for s in (sx, sy, sz)]
beta = np.kron(sz, s0)


def chi_unit(vx, vy, vz):
    """Coefficient chi0 of the logarithm."""
    return mu0 * e**2 * vx * vy / (6 * np.pi**2 * hbar * vz)


def log_factor(mu, kT, cutoff, gap_half):
    """Integral of [f(-E) - f(E)]/E over kz from 0 to the cutoff."""
    def integrand(t):
        en = gap_half * np.cosh(t)
        return 0.5 * (np.tanh((en - mu) / (2 * kT))
                      + np.tanh((en + mu) / (2 * kT)))
    return quad(integrand, 0, np.arcsinh(cutoff / gap_half),
                limit=400, epsabs=1e-10)[0]


# ---- Landau levels: Landau gauge, real space, staggered grid ----------
def grid_levels(b, kz, cells=200, half_width=8.0):
    nodes = np.linspace(-half_width, half_width, cells + 1)
    h = nodes[1] - nodes[0]
    middle = 0.5 * (nodes[1:] + nodes[:-1])
    lower = np.zeros((cells, cells + 1))
    i = np.arange(cells)
    lower[i, i] = -1 / h + b * middle / 4
    lower[i, i + 1] = 1 / h + b * middle / 4
    off = -1j * lower                       # p_x - i e B x
    spin_pi = np.block([[kz * np.eye(cells), off],
                        [off.conj().T, -kz * np.eye(cells + 1)]])
    one = np.eye(2 * cells + 1)
    ham = np.block([[one, spin_pi], [spin_pi, -one]])
    en = np.linalg.eigvalsh(ham)
    return en[en > 0][:5]


grid_en = grid_levels(1.0, 0.4)
level_en = np.sqrt(1 + 0.4**2 + np.array([0, 1, 1, 2, 2]))
level_error = np.max(np.abs(grid_en - level_en))
assert level_error < 5e-3


# ---- filled sea: explicit level sum minus zero-field integral ---------
def sea_log(b, cut, with_spin=True):
    """12 (energy rise)/b^2 of the sea with weight exp(-E^2/cut^2)."""
    def kz_integral(s):
        z = s / (2 * cut**2)
        return -0.5 * s * np.exp(-s / cut**2) * (k0e(z) + k1e(z))
    direct = -2 * quad(lambda k: np.sqrt(3 + k * k)
                       * np.exp(-(3 + k * k) / cut**2), 0, 8 * cut,
                       limit=400)[0]
    assert abs(kz_integral(3.0) / direct - 1) < 1e-7
    j = np.arange(int(45 * cut**2 / b))
    if with_spin:
        terms = kz_integral(1 + b * j)
        total = b * (np.sum(terms) - 0.5 * terms[0])
    else:
        total = b * np.sum(kz_integral(1 + b * (j + 0.5)))
    t = np.arange(0, np.arcsinh(7 * cut), 0.005)
    free = -0.005 * np.sum(4 * np.sinh(t)**2 * np.cosh(t)**2
                           * np.exp(-np.cosh(t)**2 / cut**2))
    return 12 * (total - free) / b**2


sea20, sea80 = sea_log(0.2, 20.0), sea_log(0.2, 80.0)
sea_growth = sea80 - sea20
assert abs(sea_growth - np.log(4)) < 0.02
smooth_log = np.log(160) - 1 - np.euler_gamma / 2
# absolute prefactor, from level degeneracy eB/(2 pi hbar) in SI units
v_t, D_t, b_t = 1e6, 7.5 * meV, 0.2
B_t = b_t * D_t**2 / (2 * e * hbar * v_t**2)
rise = sea80 * b_t**2 / 12
du = (e * B_t / (2 * np.pi * hbar)) * D_t**2 / (2 * np.pi * hbar * v_t)
du *= 2 * rise / b_t
chi_sum = -2 * mu0 * du / B_t**2
chi_law = -chi_unit(v_t, v_t, v_t) * smooth_log
assert abs(chi_sum / chi_law - 1) < 5e-3
sea_orbital = sea_log(0.2, 80.0, with_spin=False) / sea80
assert abs(sea_orbital + 0.5) < 5e-3


# ---- conduction electrons: explicit level sum at finite temperature ---
def carrier_log(mu, kT, b=0.05, with_spin=True):
    """Same measure as sea_log, for conduction electrons only."""
    kmax, h = mu + 40 * kT, 0.02
    k = np.arange(0, kmax, h)
    w = np.full(k.size, h)
    w[0] = h / 2

    def omega(s):
        return -kT * np.logaddexp(0, -(np.sqrt(s) - mu) / kT)
    total = 0.0
    j_all = np.arange(int(kmax**2 / b))
    for j in np.array_split(j_all, 10):
        s = 1 + b * (j + (0 if with_spin else 0.5))
        g = 2 * omega(s[:, None] + k[None, :]**2) @ w
        total += b * np.sum(g)
        if with_spin and j[0] == 0:
            total -= 0.5 * b * g[0]
    free = np.sum(w * 4 * k**2 * omega(1 + k**2))
    return 12 * (total - free) / b**2


carrier = carrier_log(2.0, 0.1)
loss_formula = np.arcsinh(500.0) - log_factor(2.0, 0.1, 500.0, 1.0)
assert abs(-carrier - loss_formula) < 5e-3
assert abs(-carrier - np.arccosh(2.0)) < 0.02   # small thermal shift
carrier_orbital = carrier_log(2.0, 0.1, with_spin=False) / carrier
carrier_ratio = (1 - carrier_orbital) / carrier_orbital
assert abs(carrier_ratio + 3) < 0.05
thermal_pair = -2 * carrier_log(0.0, 0.5)       # electrons and holes
thermal_formula = np.arcsinh(500.0) - log_factor(0.0, 0.5, 500.0, 1.0)
assert abs(thermal_pair - thermal_formula) < 5e-3

# band edge: Pauli term minus one third, moment e hbar/(2 m*)
mu_edge = 1.0005 * D_t


def density(mu):
    return (np.sqrt(mu**2 - D_t**2) / (hbar * v_t))**3 / (3 * np.pi**2)


step = 1e-6 * D_t
dos = (density(mu_edge + step) - density(mu_edge - step)) / (2 * step)
moment = e * hbar * v_t**2 / (2 * D_t)
edge_pauli = mu0 * moment**2 * dos * 2 / 3
edge_ratio = (chi_unit(v_t, v_t, v_t) * np.arccosh(mu_edge / D_t)
              / edge_pauli)
assert abs(edge_ratio - 1) < 5e-3


# ---- interband response to A_y = A0 cos(q x), explicit projectors -----
def interband(vel, gap_half, t_lo, t_hi, q=0.05):
    """-chi in units mu0 e^2/(6 pi^2 hbar), for |k| = sinh(t)."""
    n = int(round((t_hi - t_lo) / 0.1)) + 1
    t = np.linspace(t_lo, t_hi, n)
    wt = np.full(n, t[1] - t[0])
    wt[[0, -1]] *= 0.5
    c, wc = np.polynomial.legendre.leggauss(24)
    phi = 2 * np.pi * (np.arange(24) + 0.5) / 24
    k, c3, p3 = np.meshgrid(np.sinh(t), c, phi, indexing="ij")
    weight = ((wt * np.cosh(t) * np.sinh(t)**2)[:, None, None]
              * wc[None, :, None] * np.full(24, 2 * np.pi / 24)).ravel()
    s3 = np.sqrt(1 - c3**2)
    kv = [(k * s3 * np.cos(p3)).ravel(), (k * s3 * np.sin(p3)).ravel(),
          (k * c3).ravel()]
    current = vel[1] * alpha[1]

    def projector(shift, sign):
        comp = [vel[0] * (kv[0] + shift), vel[1] * kv[1], vel[2] * kv[2]]
        en = np.sqrt(gap_half**2 + sum(x * x for x in comp))
        ham = gap_half * beta[None] + sum(
            x[:, None, None] * a[None] for x, a in zip(comp, alpha))
        return 0.5 * (np.eye(4) + sign * ham / en[:, None, None]), en

    def lowering(qq):
        pc, ec = projector(qq / 2, 1)
        pv, ev = projector(-qq / 2, -1)
        strength = np.einsum("nij,nji->n", pc @ current, pv @ current)
        return strength.real / (ec + ev)
    change = np.sum(weight * (lowering(q) - lowering(0.0))) / q**2
    return -12 * np.pi**2 * change / (2 * np.pi)**3


iso = (1.0, 1.0, 1.0)
gap_step = interband(iso, 1.0, 0, 7.5) - interband(iso, 4.0, 0, 7.5)
assert abs(gap_step - np.log(4)) < 3e-3
octave = interband(iso, 1.0, np.arcsinh(50), np.arcsinh(100))
assert abs(octave - np.log(2)) < 3e-3
uneq = (1.0, 0.6, 1.5)
uneq_step = interband(uneq, 1.0, 0, 7.5) - interband(uneq, 4.0, 0, 7.5)
uneq_law = uneq[0] * uneq[1] / uneq[2] * np.log(4)
assert abs(uneq_step - uneq_law) < 3e-3

print("TESTS (reduced units, dimensionless)")
print(f"Landau levels, grid vs formula, max error: {level_error:.1e}")
print(f"Sea log growth, cutoff 20 to 80: {sea_growth:.4f}")
print(f"  and ln 4: {np.log(4):.4f}")
print(f"chi from level sum / chi from law: {chi_sum / chi_law:.5f}")
print(f"Sea: orbital-only part / total: {sea_orbital:.4f}")
print(f"Carrier loss of log, mu=2, kT=0.1, sum: {-carrier:.4f}")
print(f"  thermal formula: {loss_formula:.4f}")
print(f"  arcosh(2), T = 0: {np.arccosh(2.0):.4f}")
print(f"Carriers: spin part / orbital part: {carrier_ratio:.3f}")
print(f"Thermal loss, mu=0, kT=0.5, sum: {thermal_pair:.4f}")
print(f"  thermal formula: {thermal_formula:.4f}")
print(f"Band edge: law / (2/3 Pauli): {edge_ratio:.5f}")
print(f"Interband log, half-gap 4 to half-gap 1: {gap_step:.4f}")
print(f"Interband log, k from 50 to 100: {octave:.4f}")
print(f"  and ln 2: {np.log(2):.4f}")
print(f"Unequal velocities, response: {uneq_step:.4f}")
print(f"  (vx vy/vz) ln 4: {uneq_law:.4f}")

# ---- worked example: rough regime of bismuth L-point electrons --------
gap, cutoff = 15.0, 200.0                       # meV
half = gap / 2
v1, v2, v3 = 1.0e6, 0.07e6, 0.7e6               # m/s, axis 2 is heavy
c_heavy = chi_unit(v3, v1, v2)
c_1, c_3 = chi_unit(v2, v3, v1), chi_unit(v1, v2, v3)
L0 = np.arcsinh(cutoff / half)
chi_gap = -c_heavy * L0
print("EXAMPLE (one valley, field along heavy axis 2)")
print(f"Gap: {gap:.1f} meV; cutoff Lambda: {cutoff:.0f} meV")
print(f"v1, v2, v3: {v1/1e6:.2f}, {v2/1e6:.2f}, {v3/1e6:.2f} 1e6 m/s")
print(f"chi0: {c_heavy:.3e} (SI)")
print(f"asinh(Lambda/Delta): {L0:.4f}")
print(f"ln(2 Lambda/Delta): {np.log(2 * cutoff / half):.4f}")
print(f"chi in gap: {chi_gap:.3e} (SI)")
print(f"chi in gap: {chi_gap / (4 * np.pi):.3e} (cgs, emu/cm3)")
for mu in (7.5, 15.0, 35.0, 70.0, 120.0):
    L = L0 - np.arccosh(mu / half)
    print(f"mu = {mu:.1f} meV: log {L:.3f}, chi {-c_heavy * L:.3e} (SI)")
print(f"chi in gap, field along axis 1: {-c_1 * L0:.2e} (SI)")
print(f"chi in gap, field along axis 3: {-c_3 * L0:.2e} (SI)")
plane, trig = -1.5 * (c_heavy + c_1) * L0, -3 * c_3 * L0
print(f"Three valleys, field in plane of axes 1,2: {plane:.2e} (SI)")
print(f"Three valleys, field along axis 3: {trig:.2e} (SI)")

print("NEGLECTED OR LIMITING EFFECTS")
L_double = np.arcsinh(2 * cutoff / half)
print(f"Lambda doubled: chi {-c_heavy * L_double:.3e} (SI)")
half_gap_L = np.arcsinh(cutoff / (half / 2))
print(f"Gap halved: chi {-c_heavy * half_gap_L:.3e} (SI)")
for T in (77.0, 300.0):
    kT = sc.k * T / meV
    L = log_factor(0.0, kT, cutoff, half)
    print(f"T = {T:.0f} K, midgap: log {L:.3f}, chi {-c_heavy*L:.3e} (SI)")
B_star = (half * meV)**2 / (2 * e * hbar * v1 * v3)
print(f"Field where b = 1: {B_star:.4f} T")
weak = sea_log(0.05, cutoff / half)
for B in (0.1, 1.0):
    loss = weak - sea_log(B / B_star, cutoff / half)
    assert loss > 0
    print(f"Loss of log (energy rise/B squared) at B = {B:.1f} T: {loss:.3f}")
E_free = 2 * m0 * v2**2 / meV
L_free = np.arcsinh(E_free / half)
print(f"Free-electron k^2 equals linear term at: {E_free:.1f} meV")
print(f"  chi with that cutoff: {-c_heavy * L_free:.3e} (SI)")
m_cyc = half * meV / (v1 * v3) / m0
print(f"Cyclotron mass = free/effective Zeeman ratio: {m_cyc:.5f} (m0)")
print("all good")
```

Printed output:

```
TESTS (reduced units, dimensionless)
Landau levels, grid vs formula, max error: 6.8e-04
Sea log growth, cutoff 20 to 80: 1.3967
  and ln 4: 1.3863
chi from level sum / chi from law: 0.99964
Sea: orbital-only part / total: -0.5000
Carrier loss of log, mu=2, kT=0.1, sum: 1.3103
  thermal formula: 1.3103
  arcosh(2), T = 0: 1.3170
Carriers: spin part / orbital part: -3.000
Thermal loss, mu=0, kT=0.5, sum: 0.2077
  thermal formula: 0.2077
Band edge: law / (2/3 Pauli): 0.99933
Interband log, half-gap 4 to half-gap 1: 1.3861
Interband log, k from 50 to 100: 0.6931
  and ln 2: 0.6931
Unequal velocities, response: 0.5544
  (vx vy/vz) ln 4: 0.5545
EXAMPLE (one valley, field along heavy axis 2)
Gap: 15.0 meV; cutoff Lambda: 200 meV
v1, v2, v3: 1.00, 0.07, 0.70 1e6 m/s
chi0: 5.165e-05 (SI)
asinh(Lambda/Delta): 3.9769
ln(2 Lambda/Delta): 3.9766
chi in gap: -2.054e-04 (SI)
chi in gap: -1.635e-05 (cgs, emu/cm3)
mu = 7.5 meV: log 3.977, chi -2.054e-04 (SI)
mu = 15.0 meV: log 2.660, chi -1.374e-04 (SI)
mu = 35.0 meV: log 1.755, chi -9.065e-05 (SI)
mu = 70.0 meV: log 1.053, chi -5.439e-05 (SI)
mu = 120.0 meV: log 0.512, chi -2.645e-05 (SI)
chi in gap, field along axis 1: -1.01e-06 (SI)
chi in gap, field along axis 3: -2.05e-06 (SI)
Three valleys, field in plane of axes 1,2: -3.10e-04 (SI)
Three valleys, field along axis 3: -6.16e-06 (SI)
NEGLECTED OR LIMITING EFFECTS
Lambda doubled: chi -2.412e-04 (SI)
Gap halved: chi -2.412e-04 (SI)
T = 77 K, midgap: log 3.407, chi -1.760e-04 (SI)
T = 300 K, midgap: log 2.163, chi -1.117e-04 (SI)
Field where b = 1: 0.0610 T
Loss of log (energy rise/B squared) at B = 0.1 T: 0.018
Loss of log (energy rise/B squared) at B = 1.0 T: 0.308
Free-electron k^2 equals linear term at: 55.7 meV
  chi with that cutoff: -1.396e-04 (SI)
Cyclotron mass = free/effective Zeeman ratio: 0.00188 (m0)
all good
```
